QUESTION: Why does a fourfold network have a gap whatever its rings, and how much parameter disorder can the gap stand?

I model tetrahedral amorphous carbon as a network in which every atom carries four hybrid orbitals and every hybrid points along one bond. Two hybrids of the same atom are coupled by V₁ < 0, the two hybrids that share a bond are coupled by V₂ < 0, and |V₂| is several times |V₁|. The network has rings of every size and no translational order. How can one prove that there is a gap between filled and empty states without knowing how the atoms are connected? And what is left of the proof when V₁ and V₂ differ from place to place?


ANSWER

The proof splits the Hamiltonian into a part that lives on the bonds and a part that lives on the atoms. The bond part has a gap with half of the states on each side. The atomic part can move the two edges by a bounded amount. Neither statement involves the way the bonds connect the atoms.

Three bounds on the parameters are enough:

m = smallest |V₂| of all bonds
b = largest |V₁| of all hybrid pairs
a = smallest |V₁| of all hybrid pairs

The results derived below are:

(A) If V₁ may change from atom to atom but is the same for all six hybrid pairs of one atom, then Eg ≥ 2m − 4b.

(B) If V₁ may also differ between the pairs of one atom, then Eg ≥ 2m − 5b + a.

For a = b the two bounds coincide.


PREMISES

1. There are N atoms, with N finite, and the network is closed on itself, for instance by periodic boundary conditions. It may consist of several separate pieces.

2. Each atom i has four real hybrids |i,j⟩ with j = 1, 2, 3, 4. All 4N hybrids are orthonormal.

3. Every hybrid belongs to one bond, and each bond contains two hybrids, from different atoms. Hence there are 4N/2 = 2N bonds.

4. H = H₁ + H₂. H₁ couples hybrids of the same atom and H₂ couples the two hybrids of each bond. All these couplings are negative or zero, and other couplings are absent. The common energy of the hybrids is the zero of energy.

5. Electrons are independent, each atom contributes four of them, and each orbital state holds two (spin up and down). In the ground state the 4N electrons therefore fill the lowest 2N states.

Number the eigenvalues of H in ascending order, λ(1) ≤ λ(2) ≤ … ≤ λ(4N), repeating degenerate ones. The gap is then

Eg = λ(2N+1) − λ(2N).

Since H is a real symmetric matrix, real vectors suffice throughout. For a vector x, |x|² denotes the sum of its squared components.


STEP 1: THE BOND PART

Take a bond with coupling −B, where B = |V₂| ≥ m, and let p and q be the components of x on its two hybrids. The bond contributes −2Bpq to ⟨x|H₂|x⟩. Define the bonding and antibonding amplitudes

s = (p + q)/√2,  t = (p − q)/√2.

Then s² + t² = p² + q² and s² − t² = 2pq, so the contribution is

−2Bpq = −B s² + B t².

Each bond thus gives one eigenvalue −B and one eigenvalue +B of H₂. Because no hybrid belongs to two bonds, the eigenvectors of different bonds are orthogonal, and together they span the whole space.

Let S₋ be the space spanned by all bonding vectors and S₊ the space spanned by all antibonding vectors. Each has dimension 2N, one for every bond. Since B ≥ m on every bond,

⟨x|H₂|x⟩ ≤ −m|x|² for x in S₋,
⟨x|H₂|x⟩ ≥ +m|x|² for x in S₊.

So H₂ has no eigenvalue between −m and m, and it has 2N eigenvalues on each side.


STEP 2: THE ATOMIC PART FROM BELOW

H₁ consists of separate 4×4 blocks, one for each atom, so bounds for a single block hold for the whole of H₁. Let x₁, x₂, x₃, x₄ be the components on one atom and let A(j,k) = |V₁| be the coupling strength of the pair j, k, with a ≤ A(j,k) ≤ b. The block contributes

−Σ A(j,k) xⱼxₖ, summed over all ordered pairs j ≠ k.

Replace every product by its absolute value and every A by b:

Σ A(j,k) xⱼxₖ ≤ b Σ |xⱼ||xₖ| = b [(Σ|xⱼ|)² − |x|²].

The Cauchy–Schwarz inequality for four numbers gives (Σ|xⱼ|)² ≤ 4|x|². The right-hand side is therefore at most 3b|x|², and

⟨x|H₁|x⟩ ≥ −3b|x|².

This holds in both cases, (A) and (B).


STEP 3: THE ATOMIC PART FROM ABOVE

Here the two cases differ. Write the upper bound as ⟨x|H₁|x⟩ ≤ T|x|² and determine T.

Case (A). All six pairs of the atom have the same strength v ≤ b. Then

−v Σ xⱼxₖ = −v [(Σxⱼ)² − |x|²] ≤ v|x|² ≤ b|x|²,

because a square is not negative. Hence T = b.

Case (B). The strengths differ within the atom, and the sum no longer combines into one square. Split them as

A(j,k) = a + C(j,k), with 0 ≤ C(j,k) ≤ c and c = b − a.

The constant a is treated as in case (A), with the result

a Σ xⱼxₖ ≥ −a|x|².

For the remainder, sort the components by sign. Let r of them be positive or zero and 4 − r negative. Let P be the sum of the absolute values in the first group and Q that in the second. Products within a group are not negative, so dropping them lowers the sum or leaves it unchanged. Products between the groups are not positive, so replacing C by c in them also lowers the sum or leaves it unchanged. Each such pair occurs in two orders, hence

Σ C(j,k) xⱼxₖ ≥ −2cPQ.

Let X² and Y² be the sums of squares in the two groups, with X, Y ≥ 0 and X² + Y² = |x|². Cauchy–Schwarz within each group gives P ≤ √r X and Q ≤ √(4−r) Y. The product r(4 − r) is at most 4, reached at r = 2, and XY ≤ (X² + Y²)/2. Therefore

PQ ≤ √(r(4−r)) XY ≤ 2 · |x|²/2 = |x|².

Adding the two parts,

Σ A(j,k) xⱼxₖ ≥ −[a + 2(b − a)]|x|² = −(2b − a)|x|².

Hence T = 2b − a in case (B). This is larger than b whenever a < b: unequal couplings within an atom can push the top of H₁ above the largest single coupling.

The value can be reached. Give the pairs (1,2) and (3,4) the strength a and the other four pairs the strength b. On the vector (1, 1, −1, −1) the first row of the block gives −(a − b − b) = 2b − a, and the other rows give the same factor by symmetry. So this vector is an eigenvector with eigenvalue 2b − a.


STEP 4: COUNTING DIMENSIONS

Now combine the parts. On the bonding space S₋, Steps 1 and 3 give

⟨x|H|x⟩ ≤ (−m + T)|x|².

Consider the space U spanned by the eigenvectors of H numbered 2N, 2N+1, …, 4N. It has dimension 2N + 1, and on it ⟨x|H|x⟩ ≥ λ(2N)|x|². The dimensions of U and S₋ add up to 4N + 1, one more than the dimension of the whole space. The two spaces therefore share a nonzero vector. For that vector both inequalities hold, so

λ(2N) ≤ −m + T.

The other edge follows in the same way. On the antibonding space S₊, Steps 1 and 2 give

⟨x|H|x⟩ ≥ (m − 3b)|x|².

The space W spanned by the eigenvectors numbered 1, …, 2N+1 also has dimension 2N + 1, and on it ⟨x|H|x⟩ ≤ λ(2N+1)|x|². W and S₊ share a nonzero vector, so

λ(2N+1) ≥ m − 3b.

Subtracting the two results,

Eg ≥ 2m − 3b − T.

With T = b this is (A), and with T = 2b − a it is (B).

Whenever the right-hand side is positive, there are 2N states at or below −m + T, 2N states at or above m − 3b, and none in between. By premise 5 the lower group is full and the upper one is empty.

The connections between atoms entered through premise 3 alone: four hybrids on each atom, each in one bond. Ring sizes, bond angles and correlations between the parameters play no part beyond the values of m, a and b. The number N does not appear in the bound either, so enlarging the network does not weaken it.

Premise 3 cannot simply be dropped. An unpaired hybrid is an eigenvector of H₂ with eigenvalue 0, which lies inside the interval that Step 1 needs to be empty.


STEP 5: EQUAL PARAMETERS, AND WHAT RINGS CAN DO

Let all |V₁| equal v and all |V₂| equal u, with u > 2v. The bound becomes Eg ≥ 2u − 4v > 0. Its two edges can be examined separately.

Lower edge. Give each bond n an amplitude wₙ and put wₙ on both of its hybrids. Such a vector is purely bonding, so H₂ multiplies it by −u. Demand also that the four amplitudes on every atom add up to zero. Then H₁ multiplies it by +v, since each hybrid receives −v times the sum of the other three, which is minus its own amplitude. These are N linear conditions on 2N unknowns, so nonzero solutions exist on every network that satisfies the premises. Hence −u + v is an eigenvalue of H. It lies below u − 3v, and so it is among the lowest 2N. Together with Step 4 this gives

λ(2N) = −u + v.

Upper edge. Suppose the atoms can be divided into two classes such that every bond joins one class to the other. Put +1 on all hybrids of the first class and −1 on all hybrids of the second. H₁ multiplies this vector by −3v and H₂ multiplies it by +u. So u − 3v is an eigenvalue, and since it lies above λ(2N), Step 4 gives λ(2N+1) = u − 3v. On such networks, diamond among them,

Eg = 2u − 4v.

The factor 4 therefore cannot be reduced. As u approaches 2v from above, the gap of these networks goes to zero.

Now let the network be connected and contain a ring with an odd number of atoms. Suppose λ(2N+1) were still u − 3v. The vector shared by W and S₊ in Step 4 would then have to satisfy both lower bounds with equality. Equality for H₁ forces equal amplitudes on the four hybrids of each atom, because −3v is a simple eigenvalue of each block with eigenvector (1, 1, 1, 1). Membership in S₊ forces opposite amplitudes on bonded atoms. Going once round the odd ring turns an amplitude into its own negative, so it vanishes there, and by connectedness it vanishes everywhere. This contradicts the vector being nonzero. For equal parameters, an odd ring in a connected finite network therefore makes the gap larger than 2u − 4v.


STEP 6: DIFFERENT HYBRID ENERGIES

Premise 4 can be relaxed. Let each hybrid have its own energy between −δ and +δ. This adds a diagonal matrix D with −δ|x|² ≤ ⟨x|D|x⟩ ≤ δ|x|². In Step 4 the upper limit for λ(2N) rises by δ and the lower limit for λ(2N+1) falls by δ. In the general case (B),

λ(2N) ≤ −m + 2b − a + δ,
λ(2N+1) ≥ m − 3b − δ,
Eg ≥ 2m − 5b + a − 2δ.

Can this be improved if nothing but m, a, b and δ is known? Take two separate periodic diamond crystals, regarded as one network, with |V₂| = m on all bonds. Label the hybrids by the four bond directions, so that each bond joins hybrids with the same label.

In the first crystal, let all |V₁| be b and all hybrid energies −δ. The vector with alternating signs from Step 5 has energy m − 3b − δ.

In the second crystal, let all hybrid energies be +δ and let every atom have the coupling pattern from the end of Step 3. Put (1, 1, −1, −1) on every atom. Bonded hybrids then have equal amplitudes, so the vector is bonding and its energy is −m + 2b − a + δ.

If the bound is positive, these two levels lie on opposite sides of the gap and coincide with the limits. The gap then equals 2m − 5b + a − 2δ, so no larger bound follows from the same data.


STEP 7: A DISORDER BUDGET

It is convenient to start from central values. Let |V₂| lie within η₂ of u and |V₁| within η₁ of v, with η₂ ≤ u and η₁ ≤ v. Then one may use m = u − η₂, b = v + η₁ and a = v − η₁, and the bound becomes

Eg ≥ (2u − 4v) − 2η₂ − 6η₁ − 2δ.

The bracket is the bound for equal parameters. The other terms are the most that disorder can take from it. A given deviation in V₁ costs three times as much of the guarantee as the same deviation in V₂. The gap stays open as long as

η₂ + 3η₁ + δ < u − 2v.


NUMERICAL ILLUSTRATION: A MODEL OF TETRAHEDRAL AMORPHOUS CARBON

Take a fully fourfold model network with these assumed parameters:

|V₂| = 8 eV, varying by at most η₂ = 1 eV
|V₁| = 2 eV, varying by at most η₁ = 0.2 eV, also within one atom
hybrid energies within δ = 0.2 eV of zero

The ratio of the central values is |V₂/V₁| = 4.0. The extreme values are m = 7.0 eV, b = 2.2 eV and a = 1.8 eV.

Without disorder the bound would be 2u − 4v = 8.0 eV. The three disorder terms take away at most

2η₂ = 2.0 eV,
6η₁ = 1.2 eV,
2δ = 0.4 eV.

The edges satisfy

λ(2N) ≤ −m + 2b − a + δ = -4.2 eV,
λ(2N+1) ≥ m − 3b − δ = 0.2 eV,

and their difference is the guaranteed gap,

Eg ≥ 4.4 eV.

With η₁ and δ unchanged, the guarantee would last until η₂ reached u − 2v − 3η₁ − δ = 3.2 eV. For the assumed parameters, no rearrangement of the bonds that keeps every atom fourfold, and no distribution of couplings and hybrid energies within the stated limits, can bring the gap of this model below 4.4 eV.